\section*{Light-emitting diodes that emit more light power than electrical input}

\section{Ten times more light than input}

A diode with a gap of $0.50$ eV is held at $400$ K in surroundings at the same temperature. At a bias of $0.02$ mV the model below gives a net light power of $6.48$ nW/cm$^2$ for an electrical input of $0.597$ nW/cm$^2$, a ratio of $10.85$. Yet only about four electrons in ten thousand give a photon that leaves the diode. At $1$ mV the ratio has fallen to $0.22$.

Both facts follow from an energy balance. A photon carries about $0.54$ eV, while the source spends only $eV$ on each electron. The lattice supplies the difference for each escaping photon, but it receives heat from each electron lost without one. The sign of the sum decides whether the diode cools.

\section{Net emission of a biased diode}

The lattice and the surroundings have temperature $T$, and the surroundings are black. The bias $V$ separates the electron and hole quasi-Fermi levels by $eV$ throughout the active layer, with $eV<E_g$. Powers and currents are per unit area. Series resistance is left out at first.

Consider a transition of energy $E=\varepsilon_c-\varepsilon_v$ with level occupations $f_c$ and $f_v$. Spontaneous emission is proportional to $f_c(1-f_v)$, and absorption less stimulated emission to $f_v-f_c$. Dividing numerator and denominator by $f_cf_v$ gives
\begin{equation}
\frac{f_c(1-f_v)}{f_v-f_c}
=\frac{1/f_v-1}{1/f_c-1/f_v}
=\frac{1}{e^{(E-eV)/kT}-1}\equiv n(E-eV),
\end{equation}
because $1/f_i-1=e^{(\varepsilon_i-\mu_i)/kT}$ and $\mu_c-\mu_v=eV$. The layer therefore emits like a thermal body whose photons have chemical potential $eV$.

The density of photon modes in vacuum is $8\pi E^2/(h^3c^3)$. Multiplying by $c/4$ gives the flux through a surface. With absorptance $a$, taken as independent of bias, the net photon flux $N$ obeys
\begin{equation}
\frac{dN}{dE}=a\,\frac{2\pi E^2}{h^3c^2}\,[n(E-eV)-n(E)],\qquad
P=\int E\,dN .
\label{eq:planck}
\end{equation}
The subtracted term is thermal light absorbed from the surroundings. It makes $P$ vanish at zero bias, so $P$ is light added by the bias and not the whole thermal glow.

\section{Energy balance and the condition for cooling}

Let $J_{\rm loss}$ be the current consumed by all events that give no escaping photon. Then $J=eN+J_{\rm loss}$. In the steady state the heat drawn from the lattice, contacts included, is
\begin{equation}
Q=P-JV=\int(E-eV)\,dN-VJ_{\rm loss}.
\label{eq:heat}
\end{equation}
Each net photon takes $E-eV$ from the lattice, and each lost pair returns $eV$. Define the external yield $y=eN/J$ and the mean photon energy $\bar E=P/N$. Since $P=N\bar E=(yJ/e)\bar E$,
\begin{equation}
\frac{P}{JV}=\frac{y\bar E}{eV},\qquad Q>0\iff eV<y\bar E .
\label{eq:condition}
\end{equation}
Photon energy above $eV$ is thus necessary but not sufficient; the yield must be large enough for the bias in use.

\section{Where the heat enters}

A two-level emitter between two contacts shows the mechanism. An electron that enters the upper level from its contact must climb $\varepsilon_c-\mu_c$. When an electron leaves the lower level for the other contact, that contact gives up heat $\mu_v-\varepsilon_v$. Together the contacts supply
\begin{equation}
(\varepsilon_c-\mu_c)+(\mu_v-\varepsilon_v)=E-eV .
\end{equation}
A photon then carries off $E$. A nonradiative event returns $E$ to the lattice, which leaves a net heating of $eV$. This reproduces the two terms of Eq.~(\ref{eq:heat}).

If emission is slow compared with exchange with the contacts, and the levels lie symmetrically about the two chemical potentials, the emission rate is proportional to
\begin{equation}
f_c(1-f_v)=f^2,\qquad f=\frac{1}{1+e^{(E-eV)/2kT}} .
\end{equation}
Its activation energy is
\begin{equation}
-\frac{d\ln f^2}{d(1/kT)}=(E-eV)(1-f).
\end{equation}
For $E=0.5$ eV, $V=0.1$ V and $400$ K, $f\simeq0.003$ and the formula gives $0.399$ eV. A steady-state solution of the rate equations, with temperature varied by $\pm1\%$, no incoming light and no loss, also gives $0.399$ eV. The emission is thermally activated by the energy the bias does not supply.

The same rate equations test the effect of loss. With $E=0.5$ eV and $y=0.1$, Eq.~(\ref{eq:condition}) puts the change of sign at $50$ mV. The computed heat is drawn from the lattice at $45$ mV and delivered to it at $55$ mV.

\section{Currents in the active layer}

The layer is undoped and neutral, with nondegenerate carriers. Then $np=n_i^2e^{eV/kT}$ and
\begin{equation}
n=p=n_ix,\qquad x=e^{u/2},\qquad u=eV/kT .
\end{equation}

\subsection{Traps}

Take traps at the intrinsic Fermi level, with occupation $f_t$ and equal capture times $\tau$ for electrons and holes. In equilibrium $n=p=n_i$ and $f_t=1/2$, so detailed balance fixes both emission rates at $n_i/\tau$. In the steady state the net electron and hole captures are equal:
\begin{equation}
n(1-f_t)-n_if_t=pf_t-n_i(1-f_t)
\;\Rightarrow\;
f_t=\frac{n+n_i}{n+p+2n_i}.
\end{equation}
Inserting $f_t$ in the electron capture rate gives
\begin{equation}
R_t=\frac{n(p+n_i)-n_i(n+n_i)}{\tau(n+p+2n_i)}
=\frac{np-n_i^2}{\tau(n+p+2n_i)} .
\label{eq:trap}
\end{equation}
For $n=p=n_ix$ this is
\begin{equation}
R_t=\frac{n_i(x^2-1)}{2\tau(x+1)}=\frac{n_i}{2\tau}(x-1).
\end{equation}

\subsection{Auger recombination and trapped light}

With the same Auger coefficient $C$ for both carrier types,
\begin{equation}
R_A=C(n+p)(np-n_i^2)=2Cn_i^3(x^3-x).
\end{equation}

Inside a material of refractive index $n_r$ the photon density is $n_r^3$ times its vacuum value and the speed is $c/n_r$. By detailed balance, emission per volume is the absorption coefficient $\alpha$ times density times speed:
\begin{equation}
\alpha\,\frac{c}{n_r}\,\frac{8\pi n_r^3E^2}{h^3c^3}\,n
=4n_r^2\alpha\left[\frac{2\pi E^2}{h^3c^2}\,n\right].
\end{equation}
A layer of thickness $d$ therefore emits internally $F=4n_r^2\alpha d$ times the black-body flux. All of this light that does not escape is counted as lost in the substrate. That is pessimistic, because reabsorption in the active layer would recreate pairs. For the value $\alpha d=0.5$ used below, with total reflection at the top face outside the escape cone and an index-matched substrate, reabsorption would cut the net radiative factor from $27.4$ to about $10.8$. Traps dominate the current in that example, so its low-bias threshold would rise by less than $3\%$.

\subsection{Total current}

For $E-eV\gg kT$ the bracket in Eq.~(\ref{eq:planck}) becomes $e^{-E/kT}(e^u-1)$. Let $J_0$ be $e$ times the black-body photon flux above the gap. Then
\begin{equation}
J=FJ_0(e^u-1)+J_t(e^{u/2}-1)+J_A(e^{3u/2}-e^{u/2}),
\label{eq:J}
\end{equation}
where $J_t=edn_i/(2\tau)$ and $J_A=2Cedn_i^3$. The first term includes the escaping light, whose current is $aJ_0(e^u-1)$.

With constant $a$ above the gap and $z=E_g/kT$, repeated integration by parts gives
\begin{align}
\int_z^\infty t^2e^{-t}dt&=(z^2+2z+2)e^{-z},\\
\int_z^\infty t^3e^{-t}dt&=(z^3+3z^2+6z+6)e^{-z}.
\end{align}
Their ratio is the mean photon energy in units of $kT$. Polynomial division then gives
\begin{equation}
\bar E=kT\left[z+1+\frac{2z+4}{z^2+2z+2}\right],
\end{equation}
so for this step absorber the mean lies a little more than $kT$ above the gap. An absorption edge that rises as $\sqrt{E-E_g}$ places it nearer $1.6kT$ for the diode below.

\section{The limit of low bias}

Expand the light and the current to second order in $V$:
\begin{align}
P&=\frac{aJ_0\bar E}{e}(e^u-1)=p_1V\left(1+\frac u2+\dots\right),
& p_1&=\frac{aJ_0\bar E}{kT},\\
J&=GV(1+bu+\dots),
& G&=\frac{e}{kT}\left(FJ_0+\frac{J_t}{2}+J_A\right).
\end{align}
The three brackets in Eq.~(\ref{eq:J}) expand as $u+u^2/2$, $u/2+u^2/8$ and $u+u^2$. Hence $b$ is the average of $1/2$, $1/4$ and $1$, weighted by the shares of radiation, traps and Auger recombination in $G$. It follows that
\begin{equation}
\frac{P}{JV}=\frac{V_0}{V}\left[1+\left(\frac12-b\right)u+\dots\right],
\qquad V_0=\frac{p_1}{G}=\frac{y_0\bar E}{e},
\end{equation}
where $y_0$ is the yield at vanishing bias. Light grows as $V$ and input as $V^2$. In this model every diode with $p_1>0$ and finite $G$ therefore has a window of cooling, however small its yield. A poor yield narrows the window without closing it.

Setting the ratio to one gives the upper edge of the window,
\begin{equation}
V_*\simeq V_0\left[1+\left(\frac12-b\right)\frac{eV_0}{kT}\right].
\end{equation}
To leading order the heat drawn is $Q=p_1V-GV^2$. Its derivative vanishes at $V=p_1/(2G)=V_0/2$, where
\begin{equation}
Q_{\max}=\frac{p_1^2}{4G},\qquad \frac{P}{JV}=2 .
\end{equation}
The largest ratio and the largest cooling power thus occur at different biases: the ratio diverges as $V\to0$, where the power vanishes.

\section{A hot mid-infrared diode}

Take $d=1$ $\mu$m, $\tau=100$ ns, $C=10^{-28}$ cm$^6$/s, $n_r=3.7$ and $\alpha=5000$ cm$^{-1}$. The carrier masses are $0.04$ and $0.40$ electron masses. With $N_{c,v}=2(2\pi m_{e,h}kT/h^2)^{3/2}$, the density $n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}$ is $1.23\times10^{15}$ cm$^{-3}$.

Refraction keeps escaping rays close to the normal inside the layer, so a single normal pass gives
\begin{equation}
a=\left[1-\left(\frac{2.7}{4.7}\right)^2\right](1-e^{-0.5})=0.264 .
\end{equation}
The most oblique escaping ray has a path $3.9\%$ longer. The internal factor is $F=4(3.7)^2(0.5)=27.4$.

With $kT=34.47$ meV, $\bar E=0.539$ eV, which corresponds to $2.3$ $\mu$m. The current $J_0$ is $78.5$ $\mu$A/cm$^2$, so
\begin{equation}
p_1=\frac{0.2636\times78.52\times0.5392}{0.03447}
\simeq324\ \mu{\rm W/(cm^2\,V)} .
\end{equation}
The conductance is $G=1.493$ A/(cm$^2$ V), of which traps give $95.8\%$, radiation $4.2\%$ and Auger recombination $0.01\%$. Therefore
\begin{equation}
V_0=\frac{323.8\times10^{-6}}{1.493}\ {\rm V}=0.217\ {\rm mV},
\qquad y_0=4.0\times10^{-4}.
\end{equation}
The second-order correction raises the threshold by only $0.15\%$, and the root of the full model agrees. With the other parameters fixed, lifetimes of $1$ ns and $10$ ps also give roots within $1\%$ of their own $V_0$.

The greatest cooling is $17.6$ nW/cm$^2$ at $0.109$ mV, where $35.2$ nW/cm$^2$ of light leaves for $17.6$ nW/cm$^2$ of input. At $1$ mV the diode instead heats its lattice with $1.18$ $\mu$W/cm$^2$.

\subsection{Could cooling return at higher bias?}

Equation~(\ref{eq:condition}) allows it if the yield rises enough. At $0.30$ V it would require $y>0.30/0.539=0.56$. With the absorption held fixed and reabsorption left out, $y$ in this model cannot exceed $a/F=0.0096$, because internal emission alone then requires $F/a$ times the current of the escaping light. Counting reabsorption in the layer raises this bound to about $0.024$. At $0.30$ V the ratio $P/(JV)$ is $0.0096$, and none of 400 biases sampled between $1.01V_*$ and $0.30$ V gives a ratio of one. A second window would need far better light extraction or recycling, together with small nonradiative loss. At $0.30$ V the electron density is already $0.31N_c$, so the nondegenerate model is rough there. Band filling also weakens the absorption, which raises $a/F$, but only towards its limit for weak absorption, $0.67/(4n_r^2)=0.012$. With reabsorption counted, weaker absorption instead lowers the bound from $0.024$ towards the same limit. Either value is far below the yield required.

\section{The second law}

The heat must leave with enough entropy. A photon mode with occupation $n$ has entropy
\begin{equation}
s(n)=k[(1+n)\ln(1+n)-n\ln n],\qquad
s'(n)=k\ln\frac{1+n}{n}.
\end{equation}
Let $n_0=n(E)$ and $n_1=n(E-eV)$, so that $s'(n_1)=(E-eV)/T$. Since $s''=-k/[n(1+n)]<0$, the curve lies below its tangent at $n_1$, and
\begin{equation}
s(n_1)-s(n_0)\ge\frac{E-eV}{T}(n_1-n_0).
\end{equation}
The light carries away at least the entropy taken from the lattice. For $a<1$ the outgoing occupation is a mixture of $n_1$ and $n_0$, and concavity makes its entropy at least the weighted mean, so the conclusion stands. Losses add the nonnegative production $VJ_{\rm loss}/T$.

For $a=1$ and small occupations, $s\simeq k(n-n\ln n)$ and $n_1=n_0e^u$. Subtracting the lattice entropy gives a production per mode of
\begin{equation}
k\left[n_1-n_0-n_0\ln\frac{n_1}{n_0}\right]=kn_0(e^u-1-u).
\end{equation}
Multiply by $T$ and divide by the electrical work $eV(n_1-n_0)=kTu\,n_0(e^u-1)$. The share dissipated in emission is
\begin{equation}
\frac1u-\frac1{e^u-1}\;\longrightarrow\;\frac12\quad(u\to0).
\end{equation}
Integration over the spectrum with the full mode entropy gives $0.498$ at $1$ mV and $0.287$ at $100$ mV, as the formula does. The rest of the work is dissipated when the surroundings absorb the light. For $a<1$ the mixing of emitted and background light raises the share dissipated in emission: with $a=0.264$ it is $0.87$ at $1$ mV, again without nonradiative loss.

A single mode also shows why the ratio may diverge. Its brightness temperature follows from $E/T_b=(E-eV)/T$. The coefficient of an ideal heat pump working from $T$ to $T_b$ is then
\begin{equation}
\frac{T_b}{T_b-T}
=\frac{TE/(E-eV)}{TeV/(E-eV)}=\frac{E}{eV},
\end{equation}
which is Eq.~(\ref{eq:condition}) with $y=1$. At low bias the diode pumps heat across a vanishing temperature difference.

\section{What a real diode changes}

The parameters are rough, typical-size values for a heated mid-infrared III--V emitter and describe no particular alloy. The assumption most exposed is the undoped layer. A residual doping of $10^{16}$ cm$^{-3}$ exceeds $n_i$ and enlarges the denominator of Eq.~(\ref{eq:trap}). With lifetime and optics fixed, $V_0$ rises from $0.217$ to $0.53$ mV. More generally, $n+p\ge2\sqrt{np}$, so $n=p$ gives the largest trap loss at a given $np$ for these traps. Even an undoped layer does not have $n=p$ everywhere, because the built-in potential separates the carriers near its edges. For a built-in drop equal to the gap and a relative permittivity $n_r^2$, Poisson's equation gives $19\%$ less trap loss and $V_0\simeq0.27$ mV. The trap level matters as well. Because the two masses differ, the intrinsic Fermi level lies $60$ meV above midgap; traps exactly at midgap, with the same capture times, would give $V_0\simeq0.41$ mV in the uniform undoped layer. The step absorption edge is also an idealization: an edge rising as $\sqrt{E-E_g}$ and reaching $5000$ cm$^{-1}$ between $kT$ and $0.1$ eV above the gap gives $V_0$ between $0.20$ and $0.14$ mV. Leakage paths outside the model would increase $G$ and lower $V_0$.

Series resistance $R_s$ adds Joule heat. In terms of the junction voltage $V_j$, $Q=p_1V_j-G(1+R_sG)V_j^2$, so the maximum falls by the factor $1/(1+R_sG)$. For $R_s=0.01$ $\Omega$ cm$^2$ the loss is $1.5\%$.

Direct band-to-band tunnelling is negligible here: the uniform-field estimate below gives an exponent near $770$, and the screened Poisson profile gives about $920$. Trap-assisted tunnelling in the edge field, up to about $3\times10^5$ V/cm, is not assessed. For two bands separated by $\sqrt{E_g^2+E_g\hbar^2k^2/m_r}$, with $m_r$ the reduced mass, the decay constant at energy $\varepsilon$ from midgap is $\kappa=\sqrt{m_r(E_g^2-4\varepsilon^2)/E_g}/\hbar$. For a uniform field $\mathcal E=E_g/(ed)$, taken as an estimate, the exponent is
\begin{equation}
\frac{2}{e\mathcal E}\int_{-E_g/2}^{E_g/2}\kappa\,d\varepsilon
=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2e\hbar\mathcal E}\simeq770 .
\end{equation}

Equal temperatures are the delicate condition. Through a chip $0.5$ mm thick with conductivity $0.1$ W/(cm K), the greatest net cooling produces a temperature drop of only $9$ nK. A much larger heat flow, about $0.1$ mW/cm$^2$, circulates inside the diode: the contacts give up roughly $E_g+3kT\simeq0.6$ eV per electron, and nonradiative events return nearly all of it. Carried whole across $1$ $\mu$m, this flow would produce about $100$ nK; drawn at the two edges and returned uniformly through the layer, it produces $10$ to $20$ nK. This assumes contacts that adjoin the layer. A contact behind an n-type substrate doped to $10^{17}$--$10^{18}$ cm$^{-3}$ draws a Peltier heat of about $0.11$--$0.04$ eV per electron there (for scattering by acoustic phonons), which gives about $9$--$3$ $\mu$K across the chip. Trapped light carries about $4\%$ of the circulating flow into the substrate when reabsorption is left out, and $1.5\%$ when it is counted; in the first case, if absorbed at the far side of the chip, that part alone would produce about $2$ $\mu$K. But a mismatch $\delta T$ with the surroundings exchanges up to $4\sigma T^3\delta T$ over all wavelengths, which equals the greatest cooling at $\delta T=12$ $\mu$K. Within the emission band alone the corresponding mismatch is $40$ mK. A measurement must therefore separate the light that follows the bias from the steady thermal background.

Dark, cold surroundings also change the low-bias law. Emission is then no longer balanced at $V=0$, and a current $aJ_0$ flows. The light added by the bias, divided by the input, becomes
\begin{equation}
\frac{p_1V}{(aJ_0+GV)V}\;\longrightarrow\;\frac{p_1}{aJ_0}
=\frac{\bar E}{kT}\simeq15.6\qquad(V\to0).
\end{equation}
The divergence is replaced by a finite ratio once $V$ falls well below $aJ_0/G\simeq14$ $\mu$V. This ratio no longer gives the whole heat balance, since the diode also loses heat by its unbiased glow. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Temperature: 400 K
Thermal energy kT: 34.47 meV
Gap: 0.5 eV
Active thickness: 1 um
Trap lifetime: 100 ns
Auger coefficient per carrier type: 1e-28 cm^6/s
Electron mass: 0.04 m_e
Hole mass: 0.4 m_e
Refractive index: 3.7
Absorption coefficient: 5000 1/cm
Intrinsic density: 1.231e+15 cm^-3
Absorptance: 0.2636
Internal emission / black-body flux: 27.38
Black-body current above gap J0: 78.52 uA/cm2
Mean photon energy: 0.5392 eV
Wavelength at mean energy: 2.299 um
Light slope p1: 323.8 uW/(cm2 V)
Zero-bias conductance G: 1.493 A/(cm2 V)
Share of G, radiative: 4.18 %
Share of G, trap: 95.8 %
Share of G, Auger: 0.0116 %
Zero-bias external yield: 0.0004023
V0, leading order: 0.216889 mV
V_star, second order: 0.217215 mV
V_star, full model: 0.217217 mV
Bias of maximum cooling: 0.1087 mV
Maximum cooling, full model: 17.6 nW/cm2
Maximum cooling, formula: 17.56 nW/cm2
V (mV) | light, input, lattice heat (nW/cm2) | light/input
0.02 | 6.477, 0.5972, 5.88 | 10.85
0.1087 | 35.24, 17.64, 17.6 | 1.998
0.2172 | 70.55, 70.55, 0 | 1
1 | 328.5, 1504, -1176 | 0.2184
10 | 3756, 1.612e+05, -1.574e+05 | 0.02331
300 | 6.73e+07, 6.994e+09, -6.926e+09 | 0.009624
Entropy share of emission at 1 mV: 0.4976
Entropy share of emission at 100 mV: 0.2865
Two-level emitter: photon energy: 0.5 eV
Two-level emitter: bias: 0.1 V
Two-level emitter: activation energy: 0.3988 eV
Residual doping tried: 1e+16 cm^-3
V0 with this doping: 0.5265 mV
Series resistance tried: 0.01 ohm cm2
Cooling lost to it: 1.48 %
Fermi-Dirac shift of ni: -0.073 %
n/Nc at 0.30 V: 0.31
Tunnelling exponent at zero bias: 767
Longest extra path in escape cone: 3.9 %
Chip thickness: 0.5 mm
Chip thermal conductivity: 0.1 W/(cm K)
Self-cooling of chip: 8.8 nK
Mismatch equal to cooling, in band: 40.1 mK
Mismatch equal to cooling, black body: 12.1 uK
\end{verbatim}
